# Conductivity anisotropy of a layered metal with an open Fermi surface: a program that tests the result

```python
"""
Result under test: for the band E = hbar^2 k_par^2/(2m) - 2 t cos(kz c),
with EF >= 2t measured from the zero of this expression and a constant
relaxation time tau,
    sigma_zz / sigma_xx = 2 m t^2 c^2 / (hbar^2 EF).
m: in-plane mass, t: interlayer hopping, c: layer spacing, EF: Fermi energy.
Working units: eV, angstrom, fs. Transport sums S_i are
(1/4 pi^3) * integral d^3k (hbar v_i)^2 (-df/dE), in eV/angstrom,
so that sigma_i = e^2 tau S_i / hbar^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

HBAR2_ME = const.hbar**2 / const.m_e / const.e * 1e20   # eV angstrom^2
HBAR = const.hbar / const.e * 1e15                      # eV fs
KB = const.k / const.e                                  # eV/K
E2_EPS0 = const.e / const.epsilon_0 * 1e10              # eV angstrom


def band(kx, ky, kz, mass, t, c):
    return HBAR2_ME * (kx**2 + ky**2) / (2 * mass) - 2 * t * np.cos(kz * c)


def kspace_sums(mass, t, c, fermi, kT, n_plane=240, n_z=96):
    """Density, S_xx and S_zz by direct summation over k space."""
    kmax = np.sqrt(2 * mass * (fermi + 2 * t + 35 * kT) / HBAR2_ME)
    k = np.linspace(-kmax, kmax, n_plane)
    kx, ky = np.meshgrid(k, k, indexing="ij")
    h = 1e-4
    total = np.zeros(3)
    for kz in 2 * np.pi / c * np.arange(n_z) / n_z:
        energy = band(kx, ky, kz, mass, t, c)
        vx = (band(kx + h, ky, kz, mass, t, c)
              - band(kx - h, ky, kz, mass, t, c)) / (2 * h)
        vz = (band(kx, ky, kz + h, mass, t, c)
              - band(kx, ky, kz - h, mass, t, c)) / (2 * h)
        x = (energy - fermi) / (2 * kT)
        occupation = 0.5 * (1 - np.tanh(x))
        window = 1 / (4 * kT * np.cosh(x)**2)
        total += [occupation.sum(), (vx**2 * window).sum(),
                  (vz**2 * window).sum()]
    cell = (k[1] - k[0])**2 * 2 * np.pi / c / n_z
    return total * cell / (4 * np.pi**3)


def ratio_formula(mass, t, c, fermi):
    return 2 * mass * t**2 * c**2 / (HBAR2_ME * fermi)


# Rough values in the regime of the sigma hole sheets of MgB2
mass, t, c, fermi, tau = 0.4, 0.08, 3.5, 0.6, 10.0
n_sheets = 2
A = HBAR2_ME / mass

# Open Fermi surface: definition against derived formulas, two cases
for p, kT in [((mass, t, c, fermi), 0.02), ((1.2, 0.2, 6.0, 1.0), 0.03)]:
    m_, t_, c_, f_ = p
    n_num, sxx_num, szz_num = kspace_sums(*p, kT)
    dos = m_ / (np.pi * HBAR2_ME * c_)
    assert abs(n_num / (dos * f_) - 1) < 1e-5
    assert abs(sxx_num / (f_ / (np.pi * c_)) - 1) < 1e-5
    assert abs(szz_num / (dos * 2 * t_**2 * c_**2) - 1) < 1e-5
    assert abs(szz_num / sxx_num / ratio_formula(*p) - 1) < 2e-5
    if p[0] == mass:
        ratio_num = szz_num / sxx_num

ratio = ratio_formula(mass, t, c, fermi)
density = mass * fermi / (np.pi * HBAR2_ME * c)

# Closed Fermi surface: the simple formula must fail, the general one hold
fermi_closed = t
theta0 = np.arccos(-fermi_closed / (2 * t))
closed_formula = (2 * t**2 * c**2 / A
                  * (theta0 - np.sin(theta0) * np.cos(theta0))
                  / (fermi_closed * theta0 + 2 * t * np.sin(theta0)))
_, sxx_c, szz_c = kspace_sums(mass, t, c, fermi_closed, 0.004)
simple_closed = ratio_formula(mass, t, c, fermi_closed)
# tolerance covers the second-order thermal smearing of the sum
assert abs(szz_c / sxx_c / closed_formula - 1) < 0.01
assert abs(szz_c / sxx_c / simple_closed - 1) > 0.2

# Plasma energies squared and resistivities
wp2_x = n_sheets * E2_EPS0 * fermi / (np.pi * c)
wp2_z = wp2_x * ratio


def resistivity(wp2, tau_fs):
    """Resistivity in microohm cm from squared plasma energy in eV^2."""
    omega2 = wp2 * (const.e / const.hbar)**2
    return 1e8 / (const.epsilon_0 * omega2 * tau_fs * 1e-15)


# Independent SI evaluation of n e^2 tau / m
rho_drude = 1e8 * mass * const.m_e / (
    n_sheets * density * 1e30 * const.e**2 * tau * 1e-15)
assert abs(resistivity(wp2_x, tau) / rho_drude - 1) < 1e-6

# Parallel conduction by the pi bands. Their plasma energy is a rough input
# taken as isotropic, and this assumption largely sets the sigma+pi ratios.
# The pi bands of MgB2 conduct better along c, which raises the ratios, so
# the printed values are not estimates of the crystal's anisotropy.
wp_pi = 6.0


def crystal_ratio(tau_pi_over_sigma):
    extra = wp_pi**2 * tau_pi_over_sigma
    return (wp2_z + extra) / (wp2_x + extra)


rho_x_all = resistivity(wp2_x + wp_pi**2, tau)
rho_z_all = resistivity(wp2_z + wp_pi**2, tau)
pi_share_z = wp_pi**2 / (wp2_z + wp_pi**2)
assert pi_share_z > 0.5

# In-plane non-parabolicity from a triangular nearest-neighbour band
a_plane = 3.1
theta = 2 * np.pi * (np.arange(400) + 0.5) / 400
w = fermi + 2 * t * np.cos(theta)
b = a_plane**2 / 16
q = (1 - np.sqrt(1 - 8 * b * w / A)) / (2 * b)
slope = 1 - 2 * b * q
ratio_bent = (np.mean(4 * t**2 * c**2 * np.sin(theta)**2 / (A * slope))
              / np.mean(A * q * slope / 2))
k_big = np.sqrt(q.max())
bonds = np.arange(6) * np.pi / 3
phases = k_big * a_plane * np.cos(theta[:, None] - bonds[None, :])
triangular = A / (3 * a_plane**2) * np.mean(np.sum(1 - np.cos(phases), 1))
assert abs(triangular / w.max() - 1) < 3e-3

# Energy windows: thermal factor and squared spectral function
e_plane = np.arange(0, 40, 0.002)[:, None]
th = 2 * np.pi * np.arange(64)[None, :] / 64
offset = e_plane - 2 * t * np.cos(th) - fermi
edge = np.where(e_plane == 0, 0.5, 1.0)


def ratio_window(window):
    weight = window * edge
    return (4 * t**2 * c**2 / A * np.sum(np.sin(th)**2 * weight)
            / np.sum(e_plane * weight))


temperature = 400.0
kT_use = KB * temperature
thermal = 1 / np.cosh(np.clip(offset / (2 * kT_use), -300, 300))**2
change_thermal = ratio_window(thermal) / ratio - 1
gamma = HBAR / (2 * tau)
change_kubo = ratio_window((gamma / (offset**2 + gamma**2))**2) / ratio - 1
assert abs(change_thermal) < 1e-4
assert abs(change_kubo) < 1e-3

# Diffuse walls of a film; current flows in the layer plane
thickness = 100.0


def wall_factor(path):
    return 1 - path / thickness * (1 - np.exp(-thickness / path))


profile = quad(lambda z: 1 - np.exp(-z / 30.0), 0, thickness)[0] / thickness
assert abs(profile - wall_factor(30.0)) < 1e-10
phi = 2 * np.pi * (np.arange(400) + 0.5)[:, None] / 400
current_weight = w[None, :] * np.sin(phi)**2
path_z = np.abs(2 * t * c * np.sin(theta))[None, :] * tau / HBAR
path_x = np.sqrt(2 * w * A)[None, :] * np.abs(np.cos(phi)) * tau / HBAR
film_parallel = (np.sum(current_weight * wall_factor(path_z))
                 / np.sum(current_weight))
film_perpendicular = (np.sum(current_weight * wall_factor(path_x))
                      / np.sum(current_weight))
assert film_parallel > film_perpendicular

mfp_plane = np.sqrt(2 * fermi * A) * tau / HBAR
mfp_z = np.sqrt(2) * t * c * tau / HBAR

print(f"in-plane mass m = {mass} electron masses")
print(f"interlayer hopping t = {t} eV")
print(f"layer spacing c = {c} angstrom")
print(f"Fermi energy EF from band centre = {fermi} eV")
print(f"relaxation time = {tau} fs; number of sheets = {n_sheets}")
print(f"hbar^2/m_e = {HBAR2_ME:.4f} eV angstrom^2")
print(f"2t = {2*t:.2f} eV; EF from band bottom = {fermi+2*t:.2f} eV")
print(f"density per sheet = {density:.5f} per angstrom^3")
print(f"mean (hbar vx)^2 = {A*fermi:.3f} eV^2 angstrom^2")
print(f"mean (hbar vz)^2 = {2*t**2*c**2:.4f} eV^2 angstrom^2")
print(f"ratio, formula = {ratio:.6f}")
print(f"ratio, k-space sum = {ratio_num:.6f}")
print(f"inverse ratio = {1/ratio:.1f}")
print(f"ratio if EF is misread from bottom = "
      f"{ratio_formula(mass, t, c, fermi+2*t):.5f}")
print(f"closed case EF = {fermi_closed} eV, theta0 = {theta0:.4f} rad")
print(f"closed case, general formula = {closed_formula:.5f}")
print(f"closed case, k-space sum = {szz_c/sxx_c:.5f}")
print(f"closed case, simple formula = {simple_closed:.5f}")
print(f"closed case, general/simple = {closed_formula/simple_closed:.3f}")
print(f"sigma-sheet plasma energy in plane = {np.sqrt(wp2_x):.3f} eV")
print(f"sigma-sheet plasma energy along c = {np.sqrt(wp2_z):.3f} eV")
print(f"sigma-sheet resistivity in plane = "
      f"{resistivity(wp2_x, tau):.1f} microohm cm")
print(f"sigma-sheet resistivity along c = "
      f"{resistivity(wp2_z, tau):.0f} microohm cm")
print(f"pi-band plasma energy (rough input, assumed isotropic) = {wp_pi} eV")
print(f"sigma+pi ratio, equal tau = {crystal_ratio(1.0):.3f}")
print(f"sigma+pi ratio, pi tau 5 times shorter = {crystal_ratio(0.2):.3f}")
print(f"pi share of c-axis conductivity, equal tau = {pi_share_z:.4f}")
print(f"sigma+pi resistivity in plane = {rho_x_all:.2f} microohm cm")
print(f"sigma+pi resistivity along c = {rho_z_all:.2f} microohm cm")
print(f"in-plane lattice constant (rough input) = {a_plane} angstrom")
print(f"ratio with non-parabolic band = {ratio_bent:.5f}")
print(f"change from non-parabolicity at fixed EF = {100*(ratio_bent/ratio-1):.1f} %")
print(f"temperature = {temperature:.0f} K; kT = {kT_use:.4f} eV")
print(f"relative change of ratio from temperature = {change_thermal:.1e}")
print(f"hbar/tau = {HBAR/tau:.4f} eV; half-width = {gamma:.4f} eV")
print(f"relative change of ratio from broadening = {change_kubo:.1e}")
print(f"in-plane mean free path at w=EF = {mfp_plane:.1f} angstrom")
print(f"rms mean free path along c = {mfp_z:.2f} angstrom")
print(f"film thickness = {thickness:.0f} angstrom")
print(f"film/bulk conductivity, walls parallel to layers = "
      f"{film_parallel:.3f}")
print(f"film/bulk conductivity, walls perpendicular to layers = "
      f"{film_perpendicular:.3f}")
print("PASS")
```

It prints:

```
in-plane mass m = 0.4 electron masses
interlayer hopping t = 0.08 eV
layer spacing c = 3.5 angstrom
Fermi energy EF from band centre = 0.6 eV
relaxation time = 10.0 fs; number of sheets = 2
hbar^2/m_e = 7.6200 eV angstrom^2
2t = 0.16 eV; EF from band bottom = 0.76 eV
density per sheet = 0.00286 per angstrom^3
mean (hbar vx)^2 = 11.430 eV^2 angstrom^2
mean (hbar vz)^2 = 0.1568 eV^2 angstrom^2
ratio, formula = 0.013718
ratio, k-space sum = 0.013718
inverse ratio = 72.9
ratio if EF is misread from bottom = 0.01083
closed case EF = 0.08 eV, theta0 = 2.0944 rad
closed case, general formula = 0.06796
closed case, k-space sum = 0.06788
closed case, simple formula = 0.10289
closed case, general/simple = 0.661
sigma-sheet plasma energy in plane = 4.444 eV
sigma-sheet plasma energy along c = 0.520 eV
sigma-sheet resistivity in plane = 24.8 microohm cm
sigma-sheet resistivity along c = 1806 microohm cm
pi-band plasma energy (rough input, assumed isotropic) = 6.0 eV
sigma+pi ratio, equal tau = 0.651
sigma+pi ratio, pi tau 5 times shorter = 0.277
pi share of c-axis conductivity, equal tau = 0.9925
sigma+pi resistivity in plane = 8.78 microohm cm
sigma+pi resistivity along c = 13.49 microohm cm
in-plane lattice constant (rough input) = 3.1 angstrom
ratio with non-parabolic band = 0.01556
change from non-parabolicity at fixed EF = 13.4 %
temperature = 400 K; kT = 0.0345 eV
relative change of ratio from temperature = -2.4e-07
hbar/tau = 0.0658 eV; half-width = 0.0329 eV
relative change of ratio from broadening = -5.8e-05
in-plane mean free path at w=EF = 72.6 angstrom
rms mean free path along c = 6.02 angstrom
film thickness = 100 angstrom
film/bulk conductivity, walls parallel to layers = 0.946
film/bulk conductivity, walls perpendicular to layers = 0.722
PASS
```
